# The Elwert factor in nonrelativistic bremsstrahlung on a point nucleus: test program

```python
# Nonrelativistic dipole bremsstrahlung on a point nucleus Z (hbar=c=1):
#   w dsigma/dw = (16/3) Z^2 alpha^3/p^2 * G,  x = p'/p, eta = Z alpha m/p, eta' = eta/x
#   Born   G = L = ln((1+x)/(1-x))
#   Elwert G = L N(eta')/N(eta),  N(e) = 2 pi e/(1-exp(-2 pi e)) = |psi(0)|^2
#   exact  G = N(eta') N(-eta) xi d|F|^2/dxi/(4 eta eta'), F = 2F1(i eta', i eta;1;xi),
#          xi = -4x/(1-x)^2.  Independent roads: quadrature, Numerov partial waves.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.special import loggamma, gammaln, erfc, roots_jacobi
from scipy.integrate import simpson

mp.mp.dps = 30
alpha = sc.alpha
r_e = sc.physical_constants['classical electron radius'][0]
lam_c = sc.hbar/(sc.m_e*sc.c)
mc2_keV = sc.m_e*sc.c**2/sc.e/1e3
barn = 1e-28

def N(e):
    return 2*mp.pi*e/(-mp.expm1(-2*mp.pi*e))
def born(x):
    return mp.log((1+mp.mpf(x))/(1-mp.mpf(x)))
def elwert(eta, x):
    return born(x)*N(eta/mp.mpf(x))/N(eta)
def z_dF2(eta, etap, z):          # z d|F|^2/dz
    a, b = 1j*mp.mpf(eta), 1j*mp.mpf(etap)
    return 2*z*mp.re(mp.conj(mp.hyp2f1(a, b, 1, z))*a*b*mp.hyp2f1(a+1, b+1, 2, z))
def exact(eta, x):
    eta, x = mp.mpf(eta), mp.mpf(x)
    return N(eta/x)*N(-eta)*z_dF2(eta, eta/x, -4*x/(1-x)**2)/(4*eta*eta/x)
def exact_tip(eta):
    eta = mp.mpf(eta)
    return 4*mp.pi*eta*N(-eta)*mp.re(mp.conj(mp.hyp1f1(1j*eta, 1, -4j*eta))
                                     * mp.hyp1f1(1+1j*eta, 2, -4j*eta))
def prefactor(Z, beta):           # barn
    return 16/3*alpha*Z**2*r_e**2/beta**2/barn

def golden_rule_full_k(Z, beta, x):
    # second-order amplitude with photon momentum kept, m=1, all angles by quadrature; barn
    p, pf = beta, beta*x
    w = (p*p-pf*pf)/2
    c1, w1 = np.polynomial.legendre.leggauss(48)
    c2, w2 = np.polynomial.legendre.leggauss(24)
    ph = 2*np.pi*np.arange(24)/24
    C1, C2, PH = np.meshgrid(c1, c2, ph, indexing='ij')
    wt = w1[:, None, None]*w2[None, :, None]*(2*np.pi/24)*2*np.pi
    zero = 0*C1
    P = np.array([zero, zero, zero+p])
    Pf = pf*np.array([np.sqrt(1-C1**2), zero, C1])
    kh = np.array([np.sqrt(1-C2**2)*np.cos(PH), np.sqrt(1-C2**2)*np.sin(PH), C2])
    k = w*kh
    J = Pf/(p*p/2-((Pf+k)**2).sum(0)/2) + P/(p*p/2-w-((P-k)**2).sum(0)/2)
    Jperp2 = (J**2).sum(0)-(J*kh).sum(0)**2
    V2 = (4*np.pi*Z*alpha/((P-Pf-k)**2).sum(0))**2
    ang = (wt*Jperp2*V2).sum()
    return w/beta*2*np.pi*4*np.pi*alpha*w*w/((2*np.pi)**3*2*w)*pf/(2*np.pi)**3*ang*lam_c**2/barn

def partial_waves(eta, x, lmax=34, h=0.02, npts=21001, n0=150):
    # units p=1; returns G and the far amplitude^2 of the initial s wave built with C_0^2=N
    l = np.tile(np.arange(lmax+1), 2).astype(float)
    k = np.repeat([1.0, x], lmax+1)
    e = eta/k
    C = np.exp(l*np.log(2)+np.pi*e/2+loggamma(l+1+1j*e).real-gammaln(2*l+2))
    r = h*np.arange(npts)
    u = np.zeros((npts, l.size))
    rs = r[:n0+1, None]
    cm2, cm1 = np.zeros_like(l), np.ones_like(l)
    s = np.ones((n0+1, l.size))
    for j in range(1, 70):
        c = (-2*eta*cm1-k*k*cm2)/(j*(j+2*l+1))
        s += c*rs**j
        cm2, cm1 = cm1, c
    u[:n0+1] = C*(k*rs)**(l+1)*s
    rr = r.copy(); rr[0] = 1.0
    f = h*h*(l*(l+1)/rr[:, None]**2-2*eta/rr[:, None]-k*k)
    g = 1-f/12
    wm, w0 = g[n0-1]*u[n0-1], g[n0]*u[n0]
    for n in range(n0, npts-1):
        wm, w0 = w0, 2*w0-wm+f[n]*u[n]
        u[n+1] = w0/g[n+1]
    wgt = (0.5*erfc((r-250)/30)/rr**2)[:, None]     # smooth cutoff of oscillating tail
    ui, uf = u[:, :lmax+1], u[:, lmax+1:]
    down = simpson(ui[:, 1:]*uf[:, :-1]*wgt, dx=h, axis=0)
    up = simpson(ui[:, :-1]*uf[:, 1:]*wgt, dx=h, axis=0)
    G = 2/x*(np.arange(1, lmax+1)*(down**2+up**2)).sum()
    kl = np.sqrt(1+2*eta/r[-2])
    amp2 = (u[-2, 0]**2-u[-3, 0]*u[-1, 0])/np.sin(kl*h)**2*kl
    return G, amp2, C[0]**2

def nordsieck(a, b, P, Pf, q, lam):
    dot = lambda s, t: sum(i*j for i, j in zip(s, t))
    p, pf = mp.sqrt(dot(P, P)), mp.sqrt(dot(Pf, Pf))
    A, B = dot(q, q)+lam**2, 2*dot(q, P)+2j*lam*p
    C, E = 2*dot(q, Pf)-2j*lam*pf, 2*(p*pf+dot(P, Pf))
    z = 1-A*(A-B+C-E)/((A-B)*(A+C))
    return 4*mp.pi*A**(a+b-1)*(A-B)**(-a)*(A+C)**(-b)*mp.hyp2f1(a, b, 1, z)

# Born formula against the raw golden rule; retardation is of order beta^2
dev = [golden_rule_full_k(1, b, 0.3)/(prefactor(1, b)*float(born(0.3)))-1 for b in (0.02, 0.01)]
assert abs(dev[1]) < 5*0.01**2 and abs(dev[0]/dev[1]-4) < 0.1
print(f"full-k/Born - 1 at x=0.3: beta=0.02 {dev[0]:.4e}, beta=0.01 {dev[1]:.4e}")

# Nordsieck closed form against the Euler double integral (real a, b; finite lambda)
pf, cs = mp.mpf('0.6'), mp.mpf('0.3')
P = [mp.mpf(0), mp.mpf(0), mp.mpf(1)]
Pf = [pf*mp.sqrt(1-cs**2), mp.mpf(0), pf*cs]
q = [i-j for i, j in zip(P, Pf)]
a, b, lam = 0.3, 0.65, 0.5
t, wt = roots_jacobi(80, -a, a-1); t = (1+t)/2; wt = wt/wt.sum()
s, ws = roots_jacobi(80, -b, b-1); s = (1+s)/2; ws = ws/ws.sum()
T_, S_ = np.meshgrid(t, s, indexing='ij')
Q2 = sum((float(q[i])-T_*float(P[i])+S_*float(Pf[i]))**2 for i in range(3))
num = (wt[:, None]*ws[None, :]*4*np.pi/(Q2+(lam-1j*(T_+S_*float(pf)))**2)).sum()
assert abs(num/complex(nordsieck(a, b, P, Pf, q, lam))-1) < 1e-9

# squared numerical gradient against the total-derivative form
eta = mp.mpf('0.7'); etap = eta/pf
def comp(i):
    return mp.diff(lambda v: nordsieck(1j*eta, 1j*etap, [v if j == i else P[j] for j in range(3)],
                                       Pf, q, mp.mpf('1e-20')), P[i])
grad2 = sum(abs(comp(i))**2 for i in range(3))
z0 = -2*pf*(1-cs)/(1-pf)**2
rhs = -32*mp.pi**2*mp.exp(-2*mp.pi*eta)*pf/((1-pf**2)**2*(1-pf)**2)*mp.diff(lambda z: z_dF2(eta, etap, z), z0)
assert abs(grad2/rhs-1) < 1e-10
print(f"|p grad I|^2 (p=1, x=0.6, cos=0.3, eta=0.7): numeric {float(grad2):.8f}, formula {float(rhs):.8f}")

# partial waves: free waves give L, Coulomb waves give the exact formula
G0 = partial_waves(0.0, 0.5)[0]
assert abs(G0/float(born(0.5))-1) < 1e-6
print(f"free partial waves x=0.5: G={G0:.7f}, L={float(born(0.5)):.7f}")
for e, x in ((1.0, 0.5), (1.0, 0.1)):
    G, amp2, C0 = partial_waves(e, x)
    assert abs(G/float(exact(e, x))-1) < 1e-6
    assert abs(amp2-1) < 1e-4 and abs(C0/float(N(e))-1) < 1e-12
    print(f"eta={e} x={x}: partial waves {G:.7f}, exact {float(exact(e, x)):.7f}")

# first order in Z alpha; uniform O(eta^2) error of Elwert
first = (exact(1e-3, 0.5)/born(0.5)-1)/(mp.pi*1e-3*(1/0.5-1))
assert abs(first-1) < 1e-2
print(f"(G/L-1)/(pi(eta'-eta)) at eta=1e-3, x=0.5: {float(first):.5f}")
for x in (1e-3, 0.1, 0.3, 0.5, 0.7, 0.9, 0.99):
    c = [(exact(e, x)/elwert(e, x)-1)/e**2 for e in (0.02, 0.01)]
    assert abs(c[0]-c[1]) < 1e-2 and abs(c[1]) < 1
    print(f"x={x}: (exact/Elwert-1)/eta^2 at eta=0.01: {float(c[1]):+.4f}")

# tip
assert abs(exact(0.5, 1e-6)/exact_tip(0.5)-1) < 1e-5
assert abs(elwert(0.5, 1e-6)/(2*(1-mp.exp(-mp.pi)))-1) < 1e-9
ctip = (exact_tip(0.005)/(-2*mp.expm1(-2*mp.pi*0.005))-1)/0.005**2
assert abs(ctip-(10-mp.pi**2)/3) < 1e-3
print(f"tip error coefficient {float(ctip):.5f}, (10-pi^2)/3 = {float((10-mp.pi**2)/3):.5f}")
for e in (0.1, 0.5, 1, 3, 10):
    ge = -2*mp.expm1(-2*mp.pi*e)
    print(f"tip eta={e}: exact {float(exact_tip(e)):.5f}, Elwert {float(ge):.5f}, ratio {float(exact_tip(e)/ge):.5f}")

# soft limit
xs = 1-mp.mpf('1e-5')
soft = born(xs)-mp.euler-mp.re(mp.digamma(1+1j))
alt = born(xs)*N(1/xs)*N(-1)
assert abs(exact(1, xs)-soft) < 1e-3
slope = (exact(1, 1-mp.mpf('1e-6'))-exact(1, xs))/(born(1-mp.mpf('1e-6'))-born(xs))
assert abs(slope-1) < 1e-3 and alt < 0.1*exact(1, xs)
print(f"soft eta=1, 1-x=1e-5: exact {float(exact(1, xs)):.5f}, L-gamma-Re psi {float(soft):.5f}")
print(f"  Elwert {float(elwert(1, xs)):.5f}, L N(eta')N(-eta) {float(alt):.5f}, dG/dL {float(slope):.5f}")

# worked example: bare Al nucleus
Z, T = 13, 10.0
beta = np.sqrt(2*T/mc2_keV); eta = Z*alpha/beta; pre = prefactor(Z, beta)
print(f"Al nucleus Z={Z}, T={T} keV, mc^2={mc2_keV:.3f} keV, alpha={alpha:.7f}, r_e^2={r_e**2/barn:.6f} b")
print(f"beta=p/mc={beta:.5f}, beta^2={beta**2:.5f}, eta={eta:.5f}, N(eta)={float(N(eta)):.5f}")
print(f"prefactor (16/3) alpha Z^2 r_e^2/beta^2 = {pre:.4f} b = {pre*barn:.4e} m^2")
for w in (1.0, 5.0, 9.0, 9.9):
    x = np.sqrt(1-w/T)
    L, Ge, Gx = float(born(x)), float(elwert(eta, x)), float(exact(eta, x))
    print(f"photon {w} keV: x={x:.5f} eta'={eta/x:.5f} N(eta')={float(N(eta/x)):.5f} L={L:.5f} Elwert factor={Ge/L:.5f}")
    print(f"  G_E={Ge:.5f} G={Gx:.5f} Gaunt={Gx*np.sqrt(3)/np.pi:.5f} exact/Elwert={Gx/Ge:.5f}")
    print(f"  w dsigma/dw: Born {pre*L:.3f} b, Elwert {pre*Ge:.3f} b, exact {pre*Gx:.3f} b")
    if w in (5.0, 9.0):
        Gp = partial_waves(eta, x)[0]
        assert abs(Gp/Gx-1) < 1e-6
        ret = golden_rule_full_k(Z, beta, x)/(pre*L)-1
        print(f"  partial-wave G={Gp:.6f}, retardation change of Born term {ret:+.4f}")
ge, gx = float(-2*mp.expm1(-2*mp.pi*eta)), float(exact_tip(eta))
print(f"tip: G_E={ge:.5f}, G={gx:.5f}, exact/Elwert={gx/ge:.5f}")
print(f"tip w dsigma/dw: Elwert {pre*ge:.3f} b, exact {pre*gx:.3f} b = {pre*gx*barn:.4e} m^2")
print("all tests passed")
```

Output:

```
full-k/Born - 1 at x=0.3: beta=0.02 4.1196e-04, beta=0.01 1.0297e-04
|p grad I|^2 (p=1, x=0.6, cos=0.3, eta=0.7): numeric 48.55744020, formula 48.55744020
free partial waves x=0.5: G=1.0986123, L=1.0986123
eta=1.0 x=0.5: partial waves 2.1390551, exact 2.1390551
eta=1.0 x=0.1: partial waves 2.0069773, exact 2.0069774
(G/L-1)/(pi(eta'-eta)) at eta=1e-3, x=0.5: 0.99999
x=0.001: (exact/Elwert-1)/eta^2 at eta=0.01: +0.0435
x=0.1: (exact/Elwert-1)/eta^2 at eta=0.01: +0.0412
x=0.3: (exact/Elwert-1)/eta^2 at eta=0.01: +0.0230
x=0.5: (exact/Elwert-1)/eta^2 at eta=0.01: -0.0155
x=0.7: (exact/Elwert-1)/eta^2 at eta=0.01: -0.0795
x=0.9: (exact/Elwert-1)/eta^2 at eta=0.01: -0.1765
x=0.99: (exact/Elwert-1)/eta^2 at eta=0.01: -0.1983
tip error coefficient 0.04346, (10-pi^2)/3 = 0.04347
tip eta=0.1: exact 0.93342, Elwert 0.93302, ratio 1.00042
tip eta=0.5: exact 1.92458, Elwert 1.91357, ratio 1.00575
tip eta=1: exact 2.00236, Elwert 1.99627, ratio 1.00305
tip eta=3: exact 1.94031, Elwert 2.00000, ratio 0.97016
tip eta=10: exact 1.87685, Elwert 2.00000, ratio 0.93843
soft eta=1, 1-x=1e-5: exact 11.53456, L-gamma-Re psi 11.53420
  Elwert 12.20619, L N(eta')N(-eta) 0.90326, dG/dL 0.99986
Al nucleus Z=13, T=10.0 keV, mc^2=510.999 keV, alpha=0.0072974, r_e^2=0.079408 b
beta=p/mc=0.19784, beta^2=0.03914, eta=0.47952, N(eta)=3.16863
prefactor (16/3) alpha Z^2 r_e^2/beta^2 = 13.3446 b = 1.3345e-27 m^2
photon 1.0 keV: x=0.94868 eta'=0.50545 N(eta')=3.31426 L=3.63689 Elwert factor=1.04596
  G_E=3.80405 G=3.65616 Gaunt=2.01575 exact/Elwert=0.96112
  w dsigma/dw: Born 48.533 b, Elwert 50.763 b, exact 48.790 b
photon 5.0 keV: x=0.70711 eta'=0.67814 N(eta')=4.32185 L=1.76275 Elwert factor=1.36395
  G_E=2.40430 G=2.36272 Gaunt=1.30264 exact/Elwert=0.98271
  w dsigma/dw: Born 23.523 b, Elwert 32.084 b, exact 31.529 b
  partial-wave G=2.362721, retardation change of Born term +0.0468
photon 9.0 keV: x=0.31623 eta'=1.51636 N(eta')=9.52829 L=0.65490 Elwert factor=3.00707
  G_E=1.96933 G=1.97213 Gaunt=1.08729 exact/Elwert=1.00142
  w dsigma/dw: Born 8.739 b, Elwert 26.280 b, exact 26.317 b
  partial-wave G=1.972132, retardation change of Born term +0.0415
photon 9.9 keV: x=0.10000 eta'=4.79517 N(eta')=30.12892 L=0.20067 Elwert factor=9.50851
  G_E=1.90808 G=1.91791 Gaunt=1.05740 exact/Elwert=1.00515
  w dsigma/dw: Born 2.678 b, Elwert 25.462 b, exact 25.594 b
tip: G_E=1.90170, G=1.91227, exact/Elwert=1.00556
tip w dsigma/dw: Elwert 25.377 b, exact 25.518 b = 2.5518e-27 m^2
all tests passed
```
